# Ring Diagrams of the Electron Gas: Divergence and Screening Cutoff: a program that tests the result

```python
# Result under test: with momenta q < q_c excluded, the ring diagram of order n
# of the 3D electron gas diverges as q_c^-(2n-4) for n >= 3 and as log(q_c) for
# n = 2; the sum of all rings is finite and, at high density, equals the
# second-order ring with a sharp cutoff c*q_TF, c a pure number.
# Symbols: kf Fermi wavevector (1/bohr); Q = q/kf; t = q_TF/kf;
# u = omega/(q*kf) imaginary frequency; R = -chi0/(kf/pi^2) reduced response;
# x = -v*chi0 = t^2 R/Q^2. Algebra in atomic units, output in eV and angstrom.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
pi = np.pi


def gauss(count):
    node, weight = np.polynomial.legendre.leggauss(count)
    return 0.5 * (node + 1), 0.5 * weight


s_node, s_weight = gauss(200)
U = s_node / (1 - s_node)              # half line of frequencies
U_WEIGHT = s_weight / (1 - s_node)**2
X_NODE, X_WEIGHT = gauss(24)


def response(Q, u):
    """R at finite Q from the density of Pauli-allowed pair excitations."""
    Q, u = np.broadcast_arrays(np.asarray(Q, float), np.asarray(u, float))
    full = np.maximum(1 - Q / 2, 0)
    low = np.abs(1 - Q / 2)
    width = 1 + Q / 2 - low
    x = low[..., None] + width[..., None] * X_NODE
    pairs = 1 - (x - Q[..., None] / 2)**2
    edge = (pairs * x / (x**2 + u[..., None]**2)) @ X_WEIGHT
    return full - u * np.arctan(full / u) + width * edge / (2 * Q)


def radial(Q, t, function):
    """Q^3 times the integral of function(x) over all u."""
    Q = np.atleast_1d(Q)[:, None]
    scale = 1 + Q / 2
    x = t**2 * response(Q, scale * U) / Q**2
    return (Q**3 * 2 * scale * function(x) * U_WEIGHT).sum(axis=1)


def ring_energy(kf, q_low, function):
    """Energy per electron in hartree from all Q > q_low (q_low < 2)."""
    t = np.sqrt(4 / (pi * kf))
    total = 0.0
    for a, b, count in ((q_low, 2.0, 70), (2.0, 200.0, 40)):
        node, weight = gauss(count)
        span = np.log(b / a)
        Q = a * np.exp(span * node)
        total += span * np.sum(weight * Q * radial(Q, t, function))
    return 3 * kf**2 / (8 * pi) * total


def order(n):
    return lambda x: (-1)**(n + 1) * x**n / n


def all_orders(x):
    return np.log1p(x) - x


# Logarithmic formula against normal modes of coupled oscillators
eps = np.array([1.0, 1.7, 2.9])
coupling = 0.4
modes = np.sqrt(np.linalg.eigvalsh(
    np.diag(eps**2) + 2 * coupling * np.sqrt(np.outer(eps, eps))))
mode_energy = 0.5 * (modes.sum() - (eps + coupling).sum())
freq_energy = quad(lambda w: all_orders(
    coupling * np.sum(2 * eps / (eps**2 + w**2))), 0, np.inf)[0] / (2 * pi)
assert abs(mode_energy - freq_energy) < 1e-7

# Response and second-order ring (direct MP2 form, but with free-electron gaps
# instead of Hartree-Fock ones) from a momentum grid with explicit Pauli blocking
N, Q0, u0 = 1500, 0.6, 0.7
kz = -1 + (np.arange(N) + 0.5) * 2 / N
kp = (np.arange(N) + 0.5) / N
allowed = ((kp[None, :]**2 + kz[:, None]**2 < 1)
           & (kp[None, :]**2 + (kz[:, None] + Q0)**2 > 1))
W = (allowed * kp[None, :]).sum(axis=1) * (2 / N**2) / (2 * pi**2)
keep = W > 0
W, gap = W[keep], Q0 * (kz[keep] + Q0 / 2)
grid_R = pi**2 * np.sum(W * 2 * gap / (gap**2 + (Q0 * u0)**2))
assert abs(grid_R / float(response(Q0, u0)) - 1) < 5e-3  # grid error
pair_sum = W @ (1 / (gap[:, None] + gap[None, :])) @ W
mp2_grid = (-0.5 * Q0**2 / (2 * pi**2) * (4 * pi / Q0**2)**2
            * pair_sum * 3 * pi**2)
mp2_ring = 3 / (8 * pi) * radial(Q0, np.sqrt(4 / pi), order(2))[0]
assert abs(mp2_grid / mp2_ring - 1) < 5e-3  # grid error

# Small-q response and its moments
R0 = 1 - U * np.arctan(1 / U)
assert np.max(np.abs(response(1e-3, U) - R0)) < 1e-3
I = {n: 2 * np.sum(U_WEIGHT * R0**n) for n in range(1, 6)}
assert abs(I[1] - pi / 2) < 1e-6
assert abs(I[2] - 2 * pi / 3 * (1 - np.log(2))) < 1e-8
A = 2 / pi**2 * (1 - np.log(2))

# Divergence of each order, with the full finite-q response
kf_dense = 20.0 * BOHR
t_dense = np.sqrt(4 / (pi * kf_dense))
exponent = {}
for n in (3, 4, 5):
    e1 = ring_energy(kf_dense, 0.01, order(n))
    e2 = ring_energy(kf_dense, 0.005, order(n))
    exponent[n] = -np.log2(e2 / e1)
    assert abs(exponent[n] + (2 * n - 4)) < 0.01
    leading = ((-1)**(n + 1) * 3 * kf_dense**2 / (8 * pi * n)
               * t_dense**(2 * n) * I[n] * 0.005**(4 - 2 * n) / (2 * n - 4))
    assert abs(e2 / leading - 1) < 0.01
halving = (ring_energy(kf_dense, 0.005, order(2))
           - ring_energy(kf_dense, 0.01, order(2)))
assert abs(halving + A * np.log(2)) < 1e-5

# Series in the small-q form: converges above q_TF, fails below
def term(n, s):
    return 2 * np.sum(U_WEIGHT * order(n)(R0 / s**2))


exact_sum = 2 * np.sum(U_WEIGHT * all_orders(R0 / 1.5**2))
assert abs(sum(term(n, 1.5) for n in range(2, 40)) - exact_sum) < 1e-8
assert abs(term(40, 1.05)) < abs(term(20, 1.05))
assert abs(term(40, 0.95)) > abs(term(20, 0.95))

# Summed integrand far below q_TF: first-order term plus plasmon energy
s = 0.02
summed = s**3 * 2 * np.sum(U_WEIGHT * all_orders(R0 / s**2))
assert abs(summed / (-pi / 2 * s + 2 * pi / np.sqrt(3) * s**2) - 1) < 3e-3

# Equivalent sharp cutoff of the whole sum
mean_log = 2 * np.sum(U_WEIGHT * R0**2 * np.log(R0)) / I[2]
c = np.exp(-0.25 + 0.5 * mean_log)
upper = 1e-3 * np.exp(-ring_energy(1.0, 1e-3, order(2)) / A)


def study(kf):
    t = np.sqrt(4 / (pi * kf))
    rpa = ring_energy(kf, 1e-3 * t, all_orders)
    estimate = -A * np.log(upper / (c * t))
    rough = -A * np.log(upper / t)
    cut = np.exp(brentq(
        lambda y: ring_energy(kf, np.exp(y), order(2)) - rpa,
        np.log(0.05 * t), np.log(1.9))) / t
    return t, rpa, estimate, rough, cut


kf_limit = 4 / (pi * 0.02**2)
limit = study(kf_limit)
dense = study(kf_dense)
metal = study(2.0 * BOHR)
assert abs(limit[1] - limit[2]) < 2e-4
assert abs(limit[4] / c - 1) < 5e-3
errors = [abs(r[1] - r[2]) for r in (limit, dense, metal)]
assert errors[0] < errors[1] < errors[2]

print(f"Mean of ln R with weight R^2: {mean_log:.4f}")
print(f"Equivalent cutoff c = q_cut/q_TF, high density: {c:.4f}")
print(f"Upper scale Q/k_F of second-order ring: {upper:.4f}")
print(f"Coefficient A: {A * HARTREE:.4f} eV")
print(f"Direct MP2 form with free-electron gaps, change on halving cutoff: {halving * HARTREE:.4f} eV")
for n in range(2, 6):
    print(f"Frequency moment I_{n}: {I[n]:.5f}")
for n in (3, 4, 5):
    print(f"Computed cutoff exponent, order {n}: {exponent[n]:.4f}")
print("Ring energies per electron, k_F = 20 1/angstrom:")
for divisor in (1, 4, 16):
    for n in range(2, 6):
        value = ring_energy(kf_dense, t_dense / divisor, order(n)) * HARTREE
        print(f"  cutoff q_TF/{divisor}, order {n}: {value:.4g} eV")
for name, kf, result in (("dense", kf_dense, dense),
                         ("metallic", 2.0 * BOHR, metal)):
    t, rpa, estimate, rough, cut = result
    rs = (9 * pi / 4)**(1 / 3) / kf
    print(f"Gas: {name}, k_F = {kf / BOHR:.2f} 1/angstrom")
    print(f"  r_s (dimensionless): {rs:.4f}")
    print(f"  q_TF: {t * kf / BOHR:.4f} 1/angstrom")
    print(f"  q_TF/k_F: {t:.4f}")
    print(f"  c*q_TF: {c * t * kf / BOHR:.4f} 1/angstrom")
    print(f"  full ring sum per electron: {rpa * HARTREE:.4f} eV")
    print(f"  estimate, cutoff c*q_TF: {estimate * HARTREE:.4f} eV")
    print(f"  estimate, cutoff q_TF: {rough * HARTREE:.4f} eV")
    print(f"  cutoff/q_TF that reproduces full sum: {cut:.4f}")
print(f"Full sum minus estimate at q_TF/k_F = {limit[0]:.2f}: "
      f"{(limit[1] - limit[2]) * HARTREE:.5f} eV")
print("verified")
```

Output:

```
Mean of ln R with weight R^2: -0.5507
Equivalent cutoff c = q_cut/q_TF, high density: 0.5914
Upper scale Q/k_F of second-order ring: 1.5112
Coefficient A: 1.6920 eV
Direct MP2 form with free-electron gaps, change on halving cutoff: -1.1728 eV
Frequency moment I_2: 0.64267
Frequency moment I_3: 0.41830
Frequency moment I_4: 0.31229
Frequency moment I_5: 0.24976
Computed cutoff exponent, order 3: -2.0003
Computed cutoff exponent, order 4: -4.0001
Computed cutoff exponent, order 5: -6.0001
Ring energies per electron, k_F = 20 1/angstrom:
  cutoff q_TF/1, order 2: -2.511 eV
  cutoff q_TF/1, order 3: 0.3134 eV
  cutoff q_TF/1, order 4: -0.09368 eV
  cutoff q_TF/1, order 5: 0.04016 eV
  cutoff q_TF/4, order 2: -4.837 eV
  cutoff q_TF/4, order 3: 5.783 eV
  cutoff q_TF/4, order 4: -26.16 eV
  cutoff q_TF/4, order 5: 178.6 eV
  cutoff q_TF/16, order 2: -7.182 eV
  cutoff q_TF/16, order 3: 93.85 eV
  cutoff q_TF/16, order 4: -6733 eV
  cutoff q_TF/16, order 5: 7.352e+05 eV
Gas: dense, k_F = 20.00 1/angstrom
  r_s (dimensionless): 0.1813
  q_TF: 6.9370 1/angstrom
  q_TF/k_F: 0.3468
  c*q_TF: 4.1023 1/angstrom
  full ring sum per electron: -3.4383 eV
  estimate, cutoff c*q_TF: -3.3792 eV
  estimate, cutoff q_TF: -2.4903 eV
  cutoff/q_TF that reproduces full sum: 0.5734
Gas: metallic, k_F = 2.00 1/angstrom
  r_s (dimensionless): 1.8133
  q_TF: 2.1937 1/angstrom
  q_TF/k_F: 1.0968
  c*q_TF: 1.2972 1/angstrom
  full ring sum per electron: -1.7440 eV
  estimate, cutoff c*q_TF: -1.4312 eV
  estimate, cutoff q_TF: -0.5423 eV
  cutoff/q_TF that reproduces full sum: 0.5072
Full sum minus estimate at q_TF/k_F = 0.02: -0.00044 eV
verified
```
